# Finite Pinning Window of a Discrete Level at a Metal–Semiconductor Contact

**The contact.** A metal of work function $\phi_m$ faces an n-type semiconductor of electron affinity $\chi$ across a layer of thickness $\delta$ and permittivity $\varepsilon_0$. On the semiconductor side of the layer lie $N$ identical electron levels per unit area, each holding zero or one extra electron. They are in equilibrium with the metal, whose Fermi level is $E_F$. The barrier $\phi_B$ is the conduction-band edge at the interface minus $E_F$.

The mean occupancy is $f$, and the sheet is neutral at $f=f_0$: an acceptor has $f_0=0$, a donor $f_0=1$. The level lies $e_t$ below the conduction-band edge, inside the gap. Write $S=\phi_m-\chi$. Until part (e), treat the charge as a uniform sheet and neglect the depletion charge. Energies are in eV, $k$ is Boltzmann's constant and $q>0$ the elementary charge.

**Data.** $N=10^{13}$ cm⁻², $\delta=0.50$ nm, $T=300$ K ($kT=0.02585$ eV), $\chi=4.10$ eV, $e_t=0.80$ eV. The affinity is a rough value for GaAs; the level is a chosen one.

## (a) Electrostatics

**Question.** Express $\phi_B$ through $S$ and $f$. By how much does the barrier change, at fixed $\phi_m$, when the level goes from empty to full?

**Answer.** The vacuum level lies $\phi_m$ above $E_F$ at the metal surface and $\phi_B+\chi$ above $E_F$ at the semiconductor surface. The difference is the change in electron energy across the layer.

The interface carries the charge per area $\sigma=-qN(f-f_0)$. With no depletion charge there is no field in the semiconductor, so the metal surface carries $-\sigma$. With $z$ pointing from metal to semiconductor, Gauss's law gives the layer field

$$E_z=\frac{-\sigma}{\varepsilon_0}=\frac{qN(f-f_0)}{\varepsilon_0}.$$

The electrostatic potential changes by $-E_z\delta$ across the layer, and the energy of an electron, whose charge is $-q$, by $+qE_z\delta$. Hence

$$\phi_B+\chi-\phi_m=W(f-f_0),\qquad W=\frac{q^2N\delta}{\varepsilon_0},$$

$$\phi_B=S+W(f-f_0).\tag{1}$$

Negative interface charge raises the barrier. Going from empty to full changes it by $W$. The full charge is $qN=1.602$ µC/cm² $=1.602\times10^{-2}$ C/m², so

$$\frac{W}{q}=\frac{(1.602\times10^{-2})(0.50\times10^{-9})}{8.854\times10^{-12}}\ \text{V}=0.905\ \text{V},$$

that is, $W=0.905$ eV.

## (b) Zero temperature

**Question.** Find $\phi_B$ for every $S$ at $T=0$. Over which work functions is the barrier pinned, for an acceptor and for a donor?

**Answer.** The level lies at $E_t-E_F=\phi_B-e_t$. It is full if this is negative, empty if positive, and can be partly filled if it is zero. Equation (1) then gives three cases.

- **Full**, $f=1$: $\phi_B=S+W(1-f_0)$. The condition $\phi_B<e_t$ requires $S<e_t-W(1-f_0)$.
- **Empty**, $f=0$: $\phi_B=S-Wf_0$. The condition $\phi_B>e_t$ requires $S>e_t+Wf_0$.
- **Partly filled**: $\phi_B=e_t$, and (1) gives $f=f_0+(e_t-S)/W$. The condition $0\le f\le1$ requires

$$e_t-W(1-f_0)\le S\le e_t+Wf_0.\tag{2}$$

The three ranges cover all $S$ without overlap. Inside (2) the barrier is independent of the metal; outside it follows $\phi_m$ with unit slope. The window width is

$$(e_t+Wf_0)-\bigl(e_t-W(1-f_0)\bigr)=W.$$

As $\phi_m$ rises, the level gives up electrons, and the changing dipole absorbs the rise. Once the level is empty it has no more charge to give. At the other end it is full and can accept no more.

Adding $\chi$ gives the windows in $\phi_m$:

- acceptor: 3.995 to 4.900 eV;
- donor: 4.900 to 5.805 eV.

The charge type moves the window but leaves its width unchanged.

## (c) Finite temperature

**Question.** Find the occupancy by minimizing the free energy, and deduce $d\phi_B/dS$. How flat is the plateau at 300 K?

**Answer.** Moving an electron from the metal to a level costs $S-e_t$ when the layer is uncharged. The capacitor energy per level is

$$\frac1N\,\frac{[qN(f-f_0)]^2\delta}{2\varepsilon_0}=\frac W2(f-f_0)^2.$$

With the mixing entropy, the free energy per level in this mean-field model is

$$F=f(S-e_t)+\frac W2(f-f_0)^2+kT\,[f\ln f+(1-f)\ln(1-f)].$$

Spin degeneracy would add a term linear in $f$. It is absorbed by defining $e_t$ as the barrier at which the level is half filled; for a twofold degeneracy the shift is $kT\ln2=0.018$ eV. Setting the derivative to zero,

$$S-e_t+W(f-f_0)+kT\ln\frac{f}{1-f}=0.$$

By (1), $S$ and $W(f-f_0)$ add up to $\phi_B$, so

$$f=\frac{1}{1+e^{(\phi_B-e_t)/kT}}.\tag{3}$$

The second derivative, $W+kT/[f(1-f)]$, is positive, so the solution is the unique minimum.

Now write (1) as $S=\phi_B-W(f-f_0)$. From (3), $df/d\phi_B=-f(1-f)/kT$. Therefore

$$\frac{dS}{d\phi_B}=1+\frac{Wf(1-f)}{kT},\qquad
\frac{d\phi_B}{dS}=\frac{1}{1+Wf(1-f)/kT}.\tag{4}$$

The slope is smallest where $f(1-f)$ is largest, at $f=\tfrac12$:

$$\left.\frac{d\phi_B}{dS}\right|_{\min}=\frac{1}{1+W/4kT}=\frac{1}{1+0.9048/0.1034}=0.103.$$

For $W\gg4kT$ this tends to $4kT/W$, and to zero as $T\to0$. For $W\ll4kT$ it tends to one, and the level hardly pins. For the acceptor at 300 K:

| $\phi_m$ (eV) | $\phi_B$ (eV) | $f$ | slope |
|---|---|---|---|
| 3.6 | 0.405 | 1.000 | 1.000 |
| 4.0 | 0.736 | 0.924 | 0.288 |
| 4.4 | 0.795 | 0.547 | 0.103 |
| 4.8 | 0.843 | 0.158 | 0.177 |
| 5.2 | 1.100 | 0.000 | 1.000 |

Between the edges of the zero-temperature window the barrier rises from 0.734 to 0.866 eV. It moves by 0.132 eV while the work function moves by 0.905 eV.

## (d) The width of a rounded window

**Question.** With rounded edges, "width" needs a definition. Evaluate (i) the equivalent width $\int(1-d\phi_B/dS)\,dS$ over all $S$, and (ii) the width of the range where the slope is below one half. What density does (ii) require?

**Answer.** (i) The integrand is the derivative of $S-\phi_B=-W(f-f_0)$. At low $S$ the level is full and this equals $-W(1-f_0)$; at high $S$ it is empty and this equals $Wf_0$. Thus

$$\int\left(1-\frac{d\phi_B}{dS}\right)dS=Wf_0+W(1-f_0)=W.\tag{5}$$

Temperature has dropped out. The argument needs a level that goes from full to empty, but not the particular shape of $f$.

(ii) By (4), the slope is one half where $f(1-f)=kT/W$, which gives

$$f_\pm=\frac{1\pm r}{2},\qquad r=\sqrt{1-\frac{4kT}{W}}.$$

Inverting (3), $\phi_B=e_t+kT\ln[(1-f)/f]$. The upper edge in $S$ has $f=f_-$ and the lower edge $f=f_+$. Since $1-f_-=f_+$, the barrier differs between them by

$$kT\ln\frac{f_+}{f_-}-kT\ln\frac{f_-}{f_+}=2kT\ln\frac{1+r}{1-r}.$$

With $S=\phi_B-W(f-f_0)$ and $f_+-f_-=r$, the width is

$$\Delta S=Wr+2kT\ln\frac{1+r}{1-r}.\tag{6}$$

Here $r=0.941$, and $\Delta S=0.851+0.181=1.032$ eV. Here the half-slope points lie 0.064 eV outside the zero-temperature edges on each side, so $\Delta S$ exceeds $W$. This is not general: $\Delta S$ falls to zero as $W$ approaches $4kT$.

A range of nonzero width requires $W>4kT$, or

$$N>\frac{4kT\varepsilon_0}{q^2\delta}=1.14\times10^{12}\ \text{cm}^{-2},$$

where $kT$ in this formula is in joules. The example has about nine times this density.

## (e) What the model leaves out

**Question.** Take a donor doping of $10^{16}$ cm⁻³, for which the depletion charge at $\phi_B=e_t$ is $3.11\times10^{11}\,q$ per cm². Take the semiconductor's relative permittivity as $\varepsilon_r=12.9$. Estimate the effects of (i) this charge and (ii) random placing of the interface charges. Then compare the model with real GaAs contacts.

**Answer.** (i) The depletion charge is positive and lowers the barrier by

$$D=W\,\frac{3.11\times10^{11}}{10^{13}}=0.028\ \text{eV}.$$

Equation (1) becomes $S=\phi_B-W(f-f_0)+D(\phi_B)$. Both edges of the window have $\phi_B$ near $e_t$, so both move up by roughly $D$: numerically, the lower half-slope point moves by 0.025 eV and the upper one by 0.031 eV. Their midpoint shifts by 0.028 eV, and the half-slope width grows by 0.006 eV. The usual formula for image-force lowering gives 0.022 eV, but it assumes that the metal touches the semiconductor. The vacuum layer weakens the image attraction, and close to the interface turns it into a repulsion, so that value does not apply to this contact.

(ii) The mean site spacing is $N^{-1/2}=3.16$ nm, much larger than $\delta$, so the uniform sheet needs examination. For an interface charge of lateral wavevector $k_\parallel$, the potential varies as $\sinh k_\parallel z$ in the layer and decays as $e^{-k_\parallel(z-\delta)}$ in the semiconductor. Continuity of the potential and the jump in electric displacement give the interaction energy

$$U(k_\parallel)=\frac{q^2}{\varepsilon_0k_\parallel\,[\coth(k_\parallel\delta)+\varepsilon_r]}.$$

At half filling, independent random charges of density $N/2$ give site energies the variance

$$s^2=\frac N2\int_0^\infty\frac{k_\parallel\,dk_\parallel}{2\pi}\,U^2e^{-k_\parallel^2a^2}.$$

The charges are smeared with an assumed Gaussian radius $a=0.50$ nm, since the integral for point charges diverges logarithmically. The result is $s=0.152$ eV; direct sampling of random charges gives 0.154 eV. The value depends on the assumed radius: halving $a$ raises $s$ to 0.178 eV, and doubling it lowers $s$ to 0.124 eV.

Treat $s$ as a fixed Gaussian spread of the level. The factor $f(1-f)/kT$ in (4) is replaced by the steepness of the averaged occupancy. For $s\gg kT$ its central value is $1/(\sqrt{2\pi}\,s)=2.62$ eV⁻¹, so the central slope is about $1/(1+0.905\times2.62)=0.30$. In this fixed-spread estimate the full average at 300 K gives 0.306, three times the value for a sharp level, and the barrier moves by 0.305 eV across the window. The equivalent width remains 0.905 eV, as (5) requires.

This estimate overstates the softening. The potential of the random charges is skewed rather than Gaussian, and its actual distribution gives a slope of about 0.26 at half filling. In addition, the spread varies with filling and electrons avoid one another. When the electrons can redistribute thermally among the random sites, the barrier changes by about 0.19 eV across the window and the plateau becomes asymmetric. The slope is about 0.15 at the centre of the window in $S$, where $f\approx0.56$. It is about 0.11 at half filling and only a few hundredths at its flattest, below the sharp-level minimum. The slope at the window centre also depends on the smearing: it rises from about 0.12 to about 0.16–0.17 as $a$ goes from 0.25 to 1.0 nm. Excluding neighbours from a disc that holds one charge on average, of radius 2.52 nm, changes a site energy by 0.113 eV. That is comparable with $s$, so this avoidance cannot be neglected in the shape of the plateau. It does not alter the laterally averaged step $W$ between empty and full.

**Real contacts.** The density $10^{13}$ cm⁻² is of the order of one level per hundred surface atoms. Barriers on n-type GaAs are roughly 0.8 eV for many metals, which guided the choice of $e_t$; the model therefore does not predict that value. Common contact metals have work functions of roughly 4 to 5.5 eV, so this acceptor alone would not pin them all. Real interfaces may also have a continuum of gap states, which a single level does not describe. The width also depends directly on the assumed vacuum permittivity: a layer with $3\varepsilon_0$, at the same $N$ and $\delta$, reduces $W$ from 0.905 to 0.302 eV. The full acceptor level also implies a layer field of 18.1 MV/cm, above the roughly 10 MV/cm that good thick oxides withstand, so a constant permittivity and a fixed structure are themselves assumptions. The remaining values are in the numerical output.

## Values computed for the example and the checks

```
INPUTS (GaAs values rough)
level density                     1.0e+13 cm^-2
layer thickness                   0.50 nm
temperature, kT                   300 K, 0.02585 eV
affinity, gap                     4.10, 1.42 eV
relative permittivity, mass       12.9, 0.067
doping                            1.0e+16 cm^-3
level depth e_t                   0.80 eV
WINDOW
full sheet charge                 1.602 uC/cm2
W from formula                    0.9048 eV
W from Coulomb sum                0.9048 eV
acceptor window in phi_m          3.995 to 4.900 eV
donor window in phi_m             4.900 to 5.805 eV
ACCEPTOR: phi_m (eV), barrier at 0 K (eV), at 300 K (eV), f, slope
  3.6  0.405  0.405  1.000  1.000
  3.8  0.605  0.604  0.999  0.982
  4.0  0.800  0.736  0.924  0.288
  4.2  0.800  0.773  0.743  0.130
  4.4  0.800  0.795  0.547  0.103
  4.6  0.800  0.816  0.349  0.112
  4.8  0.800  0.843  0.158  0.177
  5.0  0.900  0.912  0.013  0.689
  5.2  1.100  1.100  0.000  1.000
FINITE TEMPERATURE
slope at window centre            0.1026
barrier at lower, upper 0 K edge  0.734, 0.866 eV
barrier change across window      0.132 eV
equivalent width                  0.9048 eV
width with slope below 1/2        1.032 eV
same, from numerical barrier      1.032 eV
least density for slope 1/2       1.14e+12 cm^-2
NEGLECTED EFFECTS
depletion charge / q              3.11e+11 cm^-2
window shift by depletion         0.0280 eV
half-slope width change by it     0.0061 eV
image-force lowering              0.0221 eV
level shift by spin, kT ln 2      0.0179 eV
layer field, level full           18.1 MV/cm
W if layer permittivity is 3 eps0 0.302 eV
tunnel transmission of layer      1.5e-05
assumed attempt rate              1e+15 s^-1
filling time, lifetime width      6.5e-11 s, 1.0e-05 eV
mean site spacing                 3.16 nm
charge smearing radius            0.50 nm
random spread, formula / sampled  0.152 / 0.154 eV
avoidance radius, energy          2.52 nm, 0.113 eV
centre slope with random spread   0.306
barrier change with spread        0.305 eV
equivalent width with spread      0.9048 eV
```
